# Constant Thickness Ratio of Two Silicides Growing Together by Diffusion: a program that tests the result

```python
"""
Result under test: two adjacent silicides growing by diffusion between a
metal-rich end member (phase 0) and silicon approach the thickness ratio
    r = x2/x1 = [kappa-omega+sqrt((kappa-omega)^2+4 q omega kappa)]/(2q).
Symbols: s_i   Si atoms per metal atom in phase i (0, 1, 2)
         V_i   volume per metal atom in growing phase i (nm^3)
         K_i   Si flux relative to metal atoms times thickness (1/(nm s))
         kappa = K2/K1, omega = V2/V1, q = (s2-s0)/(s1-s0)
         g_i   formation free energy per metal atom (eV)
         mu    chemical potential of Si, zero in pure silicon (eV)
Example: V3Si | V5Si3 | VSi2 | Si, rough typical material parameters.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

KB = const.k / const.e  # eV/K


def closed_ratio(q, omega, kappa):
    d = kappa - omega
    return (d + np.sqrt(d * d + 4 * q * omega * kappa)) / (2 * q)


def groups(s, V, K):
    return (s[2] - s[0]) / (s[1] - s[0]), V[1] / V[0], K[1] / K[0]


def closed_growth(s, V, K):
    """Ratio and the parabolic constants k_i in x_i^2 = k_i t."""
    q, omega, kappa = groups(s, V, K)
    r = closed_ratio(q, omega, kappa)
    k1 = 2 * V[0] * K[0] * (q - kappa / r) / (s[2] - s[1])
    return r, k1, r * r * k1


def rates(t, x, s, V, K, barrier=(0.0, 0.0), consumption=1.0):
    """Thickness rates from the Si balance at each interface."""
    j1 = K[0] / (x[0] + barrier[0])
    j2 = K[1] / (x[1] + barrier[1])
    step = s[2] - s[1]
    n1 = j1 / (s[1] - s[0]) + j1 / step - consumption * j2 / step
    n2 = j2 / step - consumption * j1 / step
    return [V[0] * n1, V[1] * n2]


def integrate(x_start, t_start, t_end, s, V, K, **options):
    sol = solve_ivp(lambda t, x: rates(t, x, s, V, K, **options),
                    (t_start, t_end), x_start, method="LSODA",
                    rtol=1e-10, atol=1e-11)
    assert sol.success
    return sol.y[:, -1]


# ---- Laboratory-frame atom balances, both species mobile ----
s0, s1, s2 = sp.symbols("s0 s1 s2", positive=True)
JS1, JS2, JM1, JM2 = sp.symbols("JS1 JS2 JM1 JM2")
lost, left1, mid1, mid2, right2 = sp.symbols("lost left1 mid1 mid2 right2")
balance = sp.solve([
    lost - left1 - JM1,                       # metal, left interface
    s0 * lost + JS1 - s1 * left1,             # Si, left interface
    JM1 - JM2 - mid1 - mid2,                  # metal, shared interface
    JS2 - JS1 - s1 * mid1 - s2 * mid2,        # Si, shared interface
    JM2 - right2],                            # metal, silicon interface
    [lost, left1, mid1, mid2, right2], dict=True)[0]
J1, J2 = JS1 + s1 * JM1, JS2 + s2 * JM2
lab1 = balance[left1] + balance[mid1]
lab2 = balance[mid2] + balance[right2]
assert sp.simplify(lab1 - J1 / (s1 - s0) + (J2 - J1) / (s2 - s1)) == 0
assert sp.simplify(lab2 - (J2 - J1) / (s2 - s1)) == 0

# ---- Relative flux from a general free energy g(s) per metal atom ----
z, DS, DM, vol, kT_sym = sp.symbols("z DS DM vol kT", positive=True)
sig = sp.Symbol("sig", positive=True)
g_fun = sp.Function("g")(sig)
mu_si = sp.diff(g_fun, sig)
mu_metal = g_fun - sig * mu_si
slope = sp.Symbol("slope")  # ds/dx inside the phase
flux_si = sig * DS / (vol * kT_sym) * sp.diff(mu_si, sig) * slope
flux_metal = -DM / (vol * kT_sym) * sp.diff(mu_metal, sig) * slope
expected = (sig * (DS + sig * DM) / (vol * kT_sym)
            * sp.diff(mu_si, sig) * slope)
assert sp.simplify(flux_si + sig * flux_metal - expected) == 0

# ---- Example inputs: rough material values, round diffusivities ----
S = np.array([1 / 3, 3 / 5, 2.0])
V = np.array([0.021, 0.038])          # nm^3 per V atom, V5Si3 and VSi2
G = np.array([-0.60, -0.95, -1.30])   # eV per V atom
D_CM = np.array([2e-13, 2e-11])       # cm^2/s, D_Si + s D_metal
D = D_CM * 1e14                       # nm^2/s
T = 1273.0                            # K
HOUR = 3600.0                         # s
V_END, V_SI = 0.018, 0.020            # nm^3 per V in V3Si, per Si in Si


def transport(g, shift=0.0):
    """Interface potentials, drops of mu and flux constants K."""
    mu01 = (g[1] - g[0]) / (S[1] - S[0])
    mu12 = (g[2] - g[1]) / (S[2] - S[1]) + shift
    drops = np.array([mu12 - mu01, -mu12])
    return mu01, mu12, drops, S[1:] * D * drops / (V * KB * T)


mu01, mu12, drops, K = transport(G)
q, omega, kappa = groups(S, V, K)
r, k1, k2 = closed_growth(S, V, K)
r_plain = np.sqrt(omega * kappa / q)
decay = 1 + (omega + kappa) / (2 * (q * r - kappa))

# ---- Interface potentials: search for the stable phase at each mu ----
mu_grid = np.linspace(-2.5, 0.0, 100001)
s_all = np.concatenate(([0.0], S))
g_all = np.concatenate(([0.0], G))
stable = np.argmin(g_all[:, None] - s_all[:, None] * mu_grid, axis=0)
changes = mu_grid[1:][np.diff(stable) != 0]
assert len(changes) == 3 and list(np.unique(stable)) == [0, 1, 2, 3]
assert np.allclose(changes[1:], [mu01, mu12], atol=1e-4)

# ---- Attraction from distant starts, for varied parameters ----
rng = np.random.default_rng(4)
for case in range(4):
    st = np.cumsum(rng.uniform(0.3, 1.2, 3)) - 0.3
    Vt = rng.uniform(0.5, 2.0, 2)
    Kt = np.exp(rng.uniform(-1.5, 1.5, 2))
    qt, wt, ct = groups(st, Vt, Kt)
    rt, k1t, k2t = closed_growth(st, Vt, Kt)
    assert ct / qt < rt < ct
    plain = np.sqrt(wt * ct / qt)
    assert (rt - plain) * (ct - wt) > 0
    for factor in (0.02, 50.0):
        start = np.array([1.0, factor * rt])
        first = rates(0, start, st, Vt, Kt)
        assert first[0 if factor < 1 else 1] < 0  # one layer first shrinks
        t_end = 1e6 * (start[0]**2 / k1t + start[1]**2 / k2t)
        end = integrate(start, 0.0, t_end, st, Vt, Kt)
        assert abs(end[1] / end[0] / rt - 1) < 1e-4
        assert abs(end[0]**2 / (k1t * t_end) - 1) < 1e-3

# Equal kappa and omega: consumption leaves the ratio unchanged.
K_equal = np.array([1.0, omega])
end = integrate([1.0, 1.0], 0.0, 1e8, S, V, K_equal)
assert abs(end[1] / end[0] / np.sqrt(omega**2 / q) - 1) < 1e-4

# Growth with the mutual consumption switched off.
end = integrate([1.0, 1.0], 0.0, 1e6, S, V, K, consumption=0.0)
assert abs(end[1] / end[0] / r_plain - 1) < 1e-4

# Power law for the decay of a small deviation.
tiny = 1e-3
start = [np.sqrt(k1), r * (1 + tiny) * np.sqrt(k1)]
end = integrate(start, 1.0, 10.0, S, V, K)
decay_numeric = -np.log10((end[1] / end[0] / r - 1) / tiny)
assert abs(decay_numeric / decay - 1) < 0.01


# ---- Conserved Si field, only the silicon surface imposed ----
def field_growth(target_cells=55.0, width2=0.03):
    """Si per metal atom on the metal-atom coordinate, explicit in time.

    The potential rises only inside the narrow homogeneity ranges, so the
    other phase boundaries form and move by Si conservation alone. The
    silicon surface is a fixed grid boundary with a prescribed potential.
    """
    A = K / V
    A = A / A[1]
    width1 = width2 * A[0]
    lo1, hi1 = S[1] - width1 / 2, S[1] + width1 / 2
    lo2, hi2 = S[2] - width2 / 2, S[2] + width2 / 2
    knots = np.array([S[0], lo1, hi1, lo2, hi2])
    values = np.array([0.0, 0.0, A[0], A[0], A[0] + A[1]])
    k_count = 2 * A[1] * (1 - r / kappa) / (S[2] - S[1])
    dt = 0.3 * width2
    steps = int(target_cells**2 / k_count / dt)
    cells = int(target_cells * (1 + omega / r)) + 15
    s = np.full(cells, S[0])
    pot = np.zeros(cells + 2)
    total1 = total2 = growth = 0.0
    samples = 0
    for n in range(1, steps + 1):
        pot[1:-1] = np.interp(s, knots, values)
        pot[0] = 2 * values[-1] - pot[1]
        pot[-1] = pot[-2]
        change = np.diff(pot)
        s += dt * (change[1:] - change[:-1])
        if n > steps // 2 and n % 200 == 0:
            n2 = np.clip((s - hi1) / (lo2 - hi1), 0, 1).sum()
            n1 = np.clip((s - S[0]) / (lo1 - S[0]), 0, 1).sum() - n2
            total1 += n1
            total2 += n2
            growth += n2**2 / (n * dt * k_count)
            samples += 1
    assert s[-1] < S[0] + 1e-9  # the end member is not exhausted
    return omega * total2 / total1, growth / samples


r_field, growth_field = field_growth()
# Tolerance covers the finite homogeneity range and the cell size.
assert abs(r_field / r - 1) < 0.06, (r_field, r)
assert abs(growth_field - 1) < 0.06, growth_field

# ---- Example results ----
x1, x2 = np.sqrt(k1 * HOUR), np.sqrt(k2 * HOUR)
n1, n2 = x1 / V[0], x2 / V[1]
used_end = (n1 + n2) * V_END
used_si = ((S[1] - S[0]) * n1 + (S[2] - S[0]) * n2) * V_SI
loss1, loss2 = kappa / (q * r), r / kappa

# ---- Sizes of neglected effects ----
length = 20.0  # nm, chosen barrier length for each phase
barriers = (length, length)
# Threshold for a vanishing V5Si3 layer, with the VSi2 drop beside V5Si3.
# With V5Si3 absent, VSi2 lies on V3Si: drop and threshold are larger.
x2_critical = kappa * length / q - length
x2_root = brentq(lambda x: rates(0, [0.0, x], S, V, K, barrier=barriers)[0],
                 1e-3, 1e5)
assert abs(x2_root / x2_critical - 1) < 1e-8
end = integrate([1.0, 200.0], 0.0, HOUR, S, V, K, barrier=barriers)
r_barrier = end[1] / end[0]
# Only the shared potential is shifted here. Uniform pressure also raises
# mu in silicon, which widens the VSi2 drop and raises the ratio.
stress = 0.1  # GPa
stress_shift = (stress * 1e9 * 1e-27 / const.e
                * (V[1] - V[0]) / (S[2] - S[1]))
r_stress = closed_growth(S, V, transport(G, stress_shift)[3])[0]
energy_error = 0.05  # eV per V atom, applied to V5Si3
r_energy = [closed_growth(S, V, transport(G + np.array([0, e, 0]))[3])[0]
            for e in (-energy_error, energy_error)]
r_diff = [closed_ratio(q, omega, kappa * f) for f in (1 / 3, 3)]
dT, dQ = 10.0, 0.5
r_temp = closed_ratio(q, omega,
                      kappa * np.exp(dQ / KB * (1 / T - 1 / (T + dT))))
range_width = 0.01
stored = range_width / (S[1] - S[0])

print(f"Temperature: {T:.0f} K; kT: {KB*T:.4f} eV")
print(f"Si per V in V3Si, V5Si3, VSi2: {S[0]:.4f}, {S[1]:.4f}, {S[2]:.4f}")
print(f"Volume per V in V5Si3, VSi2: {V[0]:.3f}, {V[1]:.3f} nm^3")
print(f"Volume per V in V3Si, per Si in Si: {V_END:.3f}, {V_SI:.3f} nm^3")
print(f"Formation energy per V, same order: "
      f"{G[0]:.2f}, {G[1]:.2f}, {G[2]:.2f} eV")
print(f"Diffusivity D1, D2: {D_CM[0]:.1e}, {D_CM[1]:.1e} cm^2/s")
print(f"Si potential at V3Si/V5Si3: {mu01:.4f} eV")
print(f"Si potential at V5Si3/VSi2: {mu12:.4f} eV")
print(f"Potential drop in V5Si3, VSi2: {drops[0]:.4f}, {drops[1]:.4f} eV")
print(f"Flux constant K1, K2: {K[0]:.4e}, {K[1]:.4e} 1/(nm s)")
print(f"q: {q:.4f}; omega: {omega:.4f}; kappa: {kappa:.3f} (no unit)")
print(f"Bounds kappa/q, kappa on ratio: {kappa/q:.3f}, {kappa:.3f}")
print(f"Thickness ratio VSi2/V5Si3: {r:.3f}")
print(f"Ratio without mutual consumption: {r_plain:.3f}")
print(f"Ratio with / without consumption: {r/r_plain:.3f}")
print(f"Ratio from conserved Si field: {r_field:.3f}")
print(f"Field growth constant / formula, VSi2: {growth_field:.3f}")
print(f"Parabolic constant k1, k2: {k1:.2f}, {k2:.1f} nm^2/s")
print(f"k2 converted: {k2*1e-14:.3e} cm^2/s")
print(f"Growth time: {HOUR:.0f} s")
print(f"Thickness of V5Si3, VSi2: {x1:.1f}, {x2:.1f} nm")
print(f"Thickness converted: {x1/1000:.3f}, {x2/1000:.3f} um")
print(f"Gross V5Si3 growth consumed by VSi2: {100*loss1:.1f} %")
print(f"Gross VSi2 growth consumed by V5Si3: {100*loss2:.1f} %")
print(f"V3Si, Si thickness used: {used_end:.0f}, {used_si:.0f} nm")
print(f"Decay exponent, formula and integration: "
      f"{decay:.3f}, {decay_numeric:.3f}")
print(f"Barrier length chosen for each phase: {length:.0f} nm")
print(f"VSi2 thickness for a vanishing V5Si3 layer to grow: {x2_critical:.1f} nm")
print(f"Ratio after growth time with barriers: {r_barrier:.3f}")
print(f"Stress {stress:.1f} GPa, shifting only the shared potential: "
      f"{stress_shift:.4f} eV, ratio {r_stress:.3f}")
print(f"V5Si3 energy -/+ {energy_error:.2f} eV per V: ratio "
      f"{r_energy[0]:.3f}, {r_energy[1]:.3f}")
print(f"D2/D1 divided / multiplied by 3: ratio "
      f"{r_diff[0]:.3f}, {r_diff[1]:.3f}")
print(f"{dT:.0f} K hotter, activation energies {dQ:.1f} eV apart: "
      f"ratio {r_temp:.3f}")
print(f"V5Si3 range {range_width:.2f} Si per V / composition step: "
      f"{100*stored:.2f} %")
print("verified")
```

Output:

```
Temperature: 1273 K; kT: 0.1097 eV
Si per V in V3Si, V5Si3, VSi2: 0.3333, 0.6000, 2.0000
Volume per V in V5Si3, VSi2: 0.021, 0.038 nm^3
Volume per V in V3Si, per Si in Si: 0.018, 0.020 nm^3
Formation energy per V, same order: -0.60, -0.95, -1.30 eV
Diffusivity D1, D2: 2.0e-13, 2.0e-11 cm^2/s
Si potential at V3Si/V5Si3: -1.3125 eV
Si potential at V5Si3/VSi2: -0.2500 eV
Potential drop in V5Si3, VSi2: 1.0625, 0.2500 eV
Flux constant K1, K2: 5.5346e+03, 2.3989e+05 1/(nm s)
q: 6.2500; omega: 1.8095; kappa: 43.344 (no unit)
Bounds kappa/q, kappa on ratio: 6.935, 43.344
Thickness ratio VSi2/V5Si3: 8.180
Ratio without mutual consumption: 3.542
Ratio with / without consumption: 2.309
Ratio from conserved Si field: 8.185
Field growth constant / formula, VSi2: 1.003
Parabolic constant k1, k2: 157.91, 10565.1 nm^2/s
k2 converted: 1.057e-10 cm^2/s
Growth time: 3600 s
Thickness of V5Si3, VSi2: 754.0, 6167.2 nm
Thickness converted: 0.754, 6.167 um
Gross V5Si3 growth consumed by VSi2: 84.8 %
Gross VSi2 growth consumed by V5Si3: 18.9 %
V3Si, Si thickness used: 3568, 5601 nm
Decay exponent, formula and integration: 3.902, 3.900
Barrier length chosen for each phase: 20 nm
VSi2 thickness for a vanishing V5Si3 layer to grow: 118.7 nm
Ratio after growth time with barriers: 8.375
Stress 0.1 GPa, shifting only the shared potential: 0.0076 eV, ratio 7.914
V5Si3 energy -/+ 0.05 eV per V: ratio 6.084, 11.344
D2/D1 divided / multiplied by 3: ratio 3.293, 22.210
10 K hotter, activation energies 0.5 eV apart: ratio 8.437
V5Si3 range 0.01 Si per V / composition step: 3.75 %
verified
```
